# Averaging Effective Mass and Permittivity Across a Midway Material Interface: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Interface midway between two mesh nodes: which mean belongs in the stencil?
Result under test: the link between the two nodes needs
    Schrodinger: arithmetic mean of effective mass, (m1 + m2)/2
    Poisson:     harmonic mean of permittivity, 2 e1 e2/(e1 + e2)
for second-order accuracy; the other mean gives only first order.
Symbols: h mesh step (nm); z depth (nm), oxide z<0, silicon z>0;
masses in units of the free mass; energies in eV; potentials in V;
flux = psi'/m for Schrodinger and eps*phi' for Poisson.
Nodes are cell centres, so the interface z=0 is a cell face.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2
EPS0_E = const.epsilon_0 / const.e * 1e-9               # eps0/e, 1/(V nm)
EPS_SI, EPS_OX = 11.7, 3.9
M_OX, BARRIER = 0.5, 3.1
T_OX, L_SI = 2.0, 20.0
FIELD = 0.1                                          # silicon, V/nm
FIELD_OX = FIELD * EPS_SI / EPS_OX                   # continuous displacement
DEPTH = 1.2                                          # decay length of charge, nm
MASSES = {"heavy": 0.916, "light": 0.19}
STEPS = [0.2, 0.1, 0.05, 0.025, 0.0125, 0.00625]


def arithmetic(a, b):
    return (a + b) / 2


def harmonic(a, b):
    return 2 * a * b / (a + b)


def mesh(h):
    n_ox, n_si = round(T_OX / h), round(L_SI / h)
    return n_ox, n_si, (np.arange(n_ox + n_si) - n_ox + 0.5) * h


def face_coefficients(n_ox, n_si, c_ox, c_si, c_face, c_end):
    """Flux coefficients on all faces; a wall is half a step from its node."""
    return np.concatenate(([2 * c_ox], np.full(n_ox - 1, c_ox), [c_face],
                           np.full(n_si - 1, c_si), [c_end]))


def discrete_state(h, m_si, m_link):
    n_ox, n_si, z = mesh(h)
    c = face_coefficients(n_ox, n_si, 1 / M_OX, 1 / m_si, 1 / m_link, 2 / m_si)
    v = np.where(z < 0, BARRIER + FIELD_OX * z, FIELD * z)
    energy, vec = eigh_tridiagonal(HB / h**2 * (c[:-1] + c[1:]) + v,
                                   -HB / h**2 * c[1:-1],
                                   select="i", select_range=(0, 0))
    psi = vec[:, 0] / np.sqrt(h)
    return energy[0], psi * np.sign(psi[np.argmax(abs(psi))]), z


def exact_state(m_si, m_ox=M_OX):
    """Ground level by matching Airy functions; no mesh is involved."""
    k_si = (m_si * FIELD / HB) ** (1 / 3)
    k_ox = (m_ox * FIELD_OX / HB) ** (1 / 3)

    def oxide(z, e):
        shift = (BARRIER - e) / FIELD_OX
        ai, aip, bi, bip = airy(k_ox * (z + shift))
        gate = airy(k_ox * (-T_OX + shift))
        r = gate[2] / gate[0]
        return bi - r * ai, k_ox * (bip - r * aip)

    def mismatch(e):
        ai, aip, _, _ = airy(-k_si * e / FIELD)
        value, slope = oxide(0.0, e)
        return k_si * aip / m_si - ai * slope / (m_ox * value)

    zero, zero_slope, _, _ = ai_zeros(1)
    e = brentq(mismatch, -zero_slope[0] * FIELD / k_si,
               -zero[0] * FIELD / k_si, xtol=1e-14, rtol=1e-14)
    ai0, aip0, _, _ = airy(-k_si * e / FIELD)
    ox0 = oxide(0.0, e)[0]

    def raw(z):
        if z < 0:
            return ai0 * oxide(z, e)[0] / ox0
        return airy(k_si * (z - e / FIELD))[0]

    norm = np.sqrt(quad(lambda z: raw(z)**2, -T_OX, 0)[0]
                   + quad(lambda z: raw(z)**2, 0, L_SI, limit=200)[0])
    return e, (lambda z: raw(z) / norm), k_si * aip0 / m_si / norm


def discrete_drop(h, eps_link):
    """Gate-to-silicon voltage drop for the prescribed layer charge."""
    n_ox, n_si, z = mesh(h)
    c = face_coefficients(n_ox, n_si, EPS_OX, EPS_SI, eps_link, 0.0)
    rho = np.where(z > 0, -EPS_SI * FIELD / DEPTH
                   * np.exp(-np.maximum(z, 0) / DEPTH), 0.0)
    band = np.zeros((3, z.size))
    band[0, 1:] = -c[1:-1]
    band[1] = c[:-1] + c[1:]
    band[2, :-1] = -c[1:-1]
    return -solve_banded((1, 1), band, h**2 * rho)[-1]


print(f"fields: silicon {FIELD*10:.2f}, oxide {FIELD_OX*10:.2f} MV/cm")
print(f"permittivity: silicon {EPS_SI}, oxide {EPS_OX}; barrier {BARRIER} eV")
print(f"oxide {T_OX} nm, silicon box {L_SI} nm, charge depth {DEPTH} nm")
print(f"oxide mass {M_OX} m0")

# Schrodinger equation, both silicon confinement masses
exact = {}
for name, m_si in MASSES.items():
    m_a, m_h = arithmetic(M_OX, m_si), harmonic(M_OX, m_si)
    e0, psi0, flux0 = exact_state(m_si)
    exact[name] = e0
    # effective link mass extracted from the continuous solution
    bend = psi0(0.0) / HB * (-m_si * e0 - M_OX * (BARRIER - e0))
    rest, m_eff = [], []
    for h in (0.02, 0.01):
        m_eff.append((psi0(h / 2) - psi0(-h / 2)) / (h * flux0))
        rest.append(m_eff[-1] - m_a - h * bend / (8 * flux0))
    assert abs(rest[0] / rest[1] - 4) < 0.3
    assert abs(m_eff[1] - m_a) < abs(m_eff[1] - m_h)
    print(f"{name} mass {m_si} m0: exact level {e0*1e3:.3f} meV")
    print(f"  means: arithmetic {m_a:.4f}, harmonic {m_h:.4f} m0")
    print(f"  link mass from exact state, h=0.02, 0.01 nm: "
          f"{m_eff[0]:.4f}, {m_eff[1]:.4f} m0")
    err_a, err_h = [], []
    print("  level error (meV): h (nm), arithmetic mass, harmonic mass")
    for h in STEPS:
        ea, ua, _ = discrete_state(h, m_si, m_a)
        eh, uh, _ = discrete_state(h, m_si, m_h)
        err_a.append(ea - e0)
        err_h.append(eh - e0)
        j = round(T_OX / h)
        fa = (ua[j] - ua[j - 1]) / (h * m_a)
        fh = (uh[j] - uh[j - 1]) / (h * m_h)
        left = (eh - ea) * h * np.dot(ua, uh)
        right = HB * h * (m_a - m_h) * fa * fh
        # eigensolver rounding grows as 1/h^2, hence the absolute allowance
        assert abs(left - right) < 1e-5 * abs(right) + 1e-9
        print(f"  {h:8.5f} {err_a[-1]*1e3:10.4f} {err_h[-1]*1e3:10.4f}")
    order_a = np.log2(err_a[-2] / err_a[-1])
    order_h = np.log2(err_h[-2] / err_h[-1])
    assert abs(order_a - 2) < 0.1 and abs(order_h - 1) < 0.15
    assert max(err_a) < 0 and abs(err_a[-1]) < abs(err_h[-1])
    slope = HB * flux0**2 * (m_a - m_h)
    measured = (err_h[-1] - err_a[-1]) / STEPS[-1]
    assert abs(measured / slope - 1) < 0.02
    print(f"  orders: arithmetic {order_a:.3f}, harmonic {order_h:.3f}")
    print(f"  wrong-mean shift per nm of h: formula {slope*1e3:.3f}, "
          f"mesh {measured*1e3:.3f} meV")

# Poisson equation with an analytic reference
e_a, e_h = arithmetic(EPS_OX, EPS_SI), harmonic(EPS_OX, EPS_SI)
drop0 = FIELD_OX * T_OX + FIELD * DEPTH
eps_eff, rest = [], []
for h in (0.02, 0.01):
    phi_right = FIELD * DEPTH * np.exp(-h / 2 / DEPTH)
    phi_left = FIELD * DEPTH + FIELD_OX * h / 2
    flux = -EPS_SI * FIELD
    eps_eff.append(h * flux / (phi_right - phi_left))
    rest.append(1 / eps_eff[-1] - 1 / e_h - h * (FIELD / DEPTH) / (8 * flux))
assert abs(rest[0] / rest[1] - 4) < 0.3
assert abs(eps_eff[1] - e_h) < 0.01 * abs(e_a - e_h)
print(f"permittivity means: harmonic {e_h:.4f}, arithmetic {e_a:.4f}")
print(f"link permittivity from exact potential, h=0.02, 0.01 nm: "
      f"{eps_eff[0]:.4f}, {eps_eff[1]:.4f}")
print(f"exact voltage drop {drop0:.4f} V")
print("drop error (mV): h (nm), harmonic eps, arithmetic eps")
err_h, err_a = [], []
for h in STEPS:
    err_h.append(discrete_drop(h, e_h) - drop0)
    err_a.append(discrete_drop(h, e_a) - drop0)
    print(f"  {h:8.5f} {err_h[-1]*1e3:10.5f} {err_a[-1]*1e3:10.5f}")
order_h = np.log2(err_h[-2] / err_h[-1])
order_a = np.log2(err_a[-2] / err_a[-1])
assert abs(order_h - 2) < 0.1 and abs(order_a - 1) < 0.1
lost = (EPS_SI - EPS_OX)**2 / (2 * EPS_SI * (EPS_SI + EPS_OX))
measured = (err_h[-1] - err_a[-1]) / (FIELD_OX * STEPS[-1])
assert abs(measured / lost - 1) < 1e-3
print(f"orders: harmonic {order_h:.3f}, arithmetic {order_a:.3f}")
print(f"oxide lost by arithmetic eps, in units of h: formula {lost:.4f}, "
      f"mesh {measured:.4f}")

# Sizes of effects left out, heavy-mass ground level; image: thick oxide, no gate
m_si, e0 = MASSES["heavy"], exact["heavy"]
h = 0.025
_, psi, z = discrete_state(h, m_si, arithmetic(M_OX, m_si))
weight = psi**2 * h
mean_z = np.dot(weight, z)
own = -FIELD * weight @ np.maximum(z[:, None] - z[None, :], 0) @ weight
inside = z > 0
ALPHA = 0.5                                          # rough, 1/eV
nonpar = -ALPHA * np.dot(weight[inside], (e0 - FIELD * z[inside])**2)
coulomb = 1 / (4 * np.pi * EPS0_E)                   # e^2/(4 pi eps0), eV nm
image = (coulomb * (EPS_SI - EPS_OX)
         / (4 * EPS_SI * (EPS_SI + EPS_OX) * mean_z))
action = quad(lambda s: np.sqrt(M_OX * (BARRIER + FIELD_OX * s - e0) / HB),
              -T_OX, 0)[0]
width = FIELD * np.exp(-2 * action) / (2 * np.sqrt(m_si * e0 / HB))
other_mass = exact_state(m_si, 0.4)[0] - e0
sheet = EPS_SI * EPS0_E * FIELD
DOPING, BENDING = 1e-3, 0.95                         # 1/nm^3 and V, rough
depletion = np.sqrt(2 * EPS_SI * EPS0_E * DOPING * BENDING)
fermi = sheet * 2 * np.pi * HB / (2 * MASSES["light"])
kt = const.k * 300 / const.e
print(f"mean depth {mean_z:.3f} nm; sheet density {sheet*1e14:.2e} cm^-2")
print(f"own-charge bending, first order, upper size {own*1e3:.1f} meV")
print(f"nonparabolicity (0.5/eV) {nonpar*1e3:.2f} meV; "
      f"image at mean depth {image*1e3:.1f} meV")
print(f"oxide mass 0.4 instead of 0.5 m0: {other_mass*1e3:.2f} meV")
print(f"tunnelling width, WKB exponent only: {width:.1e} eV")
print(f"depletion sheet (1e18 cm^-3, {BENDING} V): {depletion*1e14:.2e} cm^-2")
print(f"Fermi spread at 0 K {fermi*1e3:.1f} meV; kT at 300 K {kt*1e3:.1f} meV")
print(f"light-heavy splitting {(exact['light']-e0)*1e3:.1f} meV")
print(f"oxide field / rough breakdown field 10 MV/cm: {FIELD_OX*10/10:.2f}")
print("every check passed")
```

Output of this version:

```
fields: silicon 1.00, oxide 3.00 MV/cm
permittivity: silicon 11.7, oxide 3.9; barrier 3.1 eV
oxide 2.0 nm, silicon box 20.0 nm, charge depth 1.2 nm
oxide mass 0.5 m0
heavy mass 0.916 m0: exact level 165.789 meV
  means: arithmetic 0.7080, harmonic 0.6469 m0
  link mass from exact state, h=0.02, 0.01 nm: 0.6995, 0.7037 m0
  level error (meV): h (nm), arithmetic mass, harmonic mass
   0.20000    -2.1317    -0.8339
   0.10000    -0.5542     0.0933
   0.05000    -0.1401     0.1832
   0.02500    -0.0351     0.1265
   0.01250    -0.0088     0.0720
   0.00625    -0.0022     0.0382
  orders: arithmetic 2.000, harmonic 0.915
  wrong-mean shift per nm of h: formula 6.460, mesh 6.461 meV
light mass 0.19 m0: exact level 254.700 meV
  means: arithmetic 0.3450, harmonic 0.2754 m0
  link mass from exact state, h=0.02, 0.01 nm: 0.3372, 0.3411 m0
  level error (meV): h (nm), arithmetic mass, harmonic mass
   0.20000    -6.2272    -0.5155
   0.10000    -1.6822     1.2587
   0.05000    -0.4297     1.0470
   0.02500    -0.1080     0.6298
   0.01250    -0.0270     0.3414
   0.00625    -0.0068     0.1773
  orders: arithmetic 1.999, harmonic 0.945
  wrong-mean shift per nm of h: formula 29.431, mesh 29.457 meV
permittivity means: harmonic 5.8500, arithmetic 7.8000
link permittivity from exact potential, h=0.02, 0.01 nm: 5.8561, 5.8530
exact voltage drop 0.7200 V
drop error (mV): h (nm), harmonic eps, arithmetic eps
   0.20000   -0.55549  -10.54392
   0.10000   -0.13903   -5.13759
   0.05000   -0.03488   -2.53470
   0.02500   -0.00884   -1.25881
   0.01250   -0.00233   -0.62732
   0.00625   -0.00070   -0.31320
Traceback (most recent call last):
  File "check.py", line 179, in <module>
    assert abs(order_h - 2) < 0.1 and abs(order_a - 1) < 0.1
                                      ^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The Poisson reference voltage was for a charge tail running to infinite depth, while the mesh holds only the charge inside the 20 nm silicon box with zero flux at its end. The missing tail gives a constant offset of about 1.6e-7 V, which does not shrink with h and spoiled the measured order once the harmonic-mean error had become that small. The reference is now the analytic drop for the finite box; the stencils, the tests and all tolerances are unchanged. One printed label is also corrected: the own-charge bending is a first-order estimate with all the charge in the layer, not an upper size.

Repair:

```diff
@@ -153,7 +153,10 @@
           f"mesh {measured*1e3:.3f} meV")
 
-# Poisson equation with an analytic reference
+# Poisson equation with an analytic reference for the same finite box:
+# the flux vanishes at z = L_SI, so the charge beyond it is absent
 e_a, e_h = arithmetic(EPS_OX, EPS_SI), harmonic(EPS_OX, EPS_SI)
-drop0 = FIELD_OX * T_OX + FIELD * DEPTH
+tail = np.exp(-L_SI / DEPTH)
+drop0 = (FIELD_OX * T_OX * (1 - tail)
+         + FIELD * (DEPTH * (1 - tail) - L_SI * tail))
 eps_eff, rest = [], []
 for h in (0.02, 0.01):
@@ -208,5 +211,6 @@
 kt = const.k * 300 / const.e
 print(f"mean depth {mean_z:.3f} nm; sheet density {sheet*1e14:.2e} cm^-2")
-print(f"own-charge bending, first order, upper size {own*1e3:.1f} meV")
+print(f"own-charge bending, first order, all charge in layer: "
+      f"{own*1e3:.1f} meV")
 print(f"nonparabolicity (0.5/eV) {nonpar*1e3:.2f} meV; "
       f"image at mean depth {image*1e3:.1f} meV")
```

The mended program passes:

```
fields: silicon 1.00, oxide 3.00 MV/cm
permittivity: silicon 11.7, oxide 3.9; barrier 3.1 eV
oxide 2.0 nm, silicon box 20.0 nm, charge depth 1.2 nm
oxide mass 0.5 m0
heavy mass 0.916 m0: exact level 165.789 meV
  means: arithmetic 0.7080, harmonic 0.6469 m0
  link mass from exact state, h=0.02, 0.01 nm: 0.6995, 0.7037 m0
  level error (meV): h (nm), arithmetic mass, harmonic mass
   0.20000    -2.1317    -0.8339
   0.10000    -0.5542     0.0933
   0.05000    -0.1401     0.1832
   0.02500    -0.0351     0.1265
   0.01250    -0.0088     0.0720
   0.00625    -0.0022     0.0382
  orders: arithmetic 2.000, harmonic 0.915
  wrong-mean shift per nm of h: formula 6.460, mesh 6.461 meV
light mass 0.19 m0: exact level 254.700 meV
  means: arithmetic 0.3450, harmonic 0.2754 m0
  link mass from exact state, h=0.02, 0.01 nm: 0.3372, 0.3411 m0
  level error (meV): h (nm), arithmetic mass, harmonic mass
   0.20000    -6.2272    -0.5155
   0.10000    -1.6822     1.2587
   0.05000    -0.4297     1.0470
   0.02500    -0.1080     0.6298
   0.01250    -0.0270     0.3414
   0.00625    -0.0068     0.1773
  orders: arithmetic 1.999, harmonic 0.945
  wrong-mean shift per nm of h: formula 29.431, mesh 29.457 meV
permittivity means: harmonic 5.8500, arithmetic 7.8000
link permittivity from exact potential, h=0.02, 0.01 nm: 5.8561, 5.8530
exact voltage drop 0.7200 V
drop error (mV): h (nm), harmonic eps, arithmetic eps
   0.20000   -0.55533  -10.54377
   0.10000   -0.13887   -5.13743
   0.05000   -0.03472   -2.53454
   0.02500   -0.00868   -1.25866
   0.01250   -0.00217   -0.62717
   0.00625   -0.00054   -0.31304
orders: harmonic 2.000, arithmetic 1.002
oxide lost by arithmetic eps, in units of h: formula 0.1667, mesh 0.1667
mean depth 1.075 nm; sheet density 6.47e+12 cm^-2
own-charge bending, first order, all charge in layer: -29.1 meV
nonparabolicity (0.5/eV) -3.04 meV; image at mean depth 14.3 meV
oxide mass 0.4 instead of 0.5 m0: 0.90 meV
tunnelling width, WKB exponent only: 1.5e-12 eV
depletion sheet (1e18 cm^-3, 0.95 V): 3.51e+12 cm^-2
Fermi spread at 0 K 40.7 meV; kT at 300 K 25.9 meV
light-heavy splitting 88.9 meV
oxide field / rough breakdown field 10 MV/cm: 0.30
every check passed
```
